# Electron Energy Loss Beside a Metal Sphere: Multipole Modes and Distance: a numerical check

```python
# Result under test: mean number of quanta per unit angular frequency lost by
# an electron (speed v, impact parameter b) passing outside a sphere (radius a):
#   Gamma = e^2 a/(pi^2 eps0 hbar v^2) sum_l W_l Im[l(eps-1)/(l eps+l+1)]
#   W_l = sum_m (2-delta_m0)/((l-m)!(l+m)!) (w a/v)^(2l) K_m(w b/v)^2
# For an undamped Drude sphere: lines at w_l = w_p sqrt(l/(2l+1)), strengths
#   P_l = e^2 a w_l/(2 pi eps0 hbar v^2) W_l(w_l).
# Quasistatic fields, straight path, local permittivity eps, vacuum outside.
import numpy as np
from math import factorial, pi, sqrt
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import kv, lpmv

e, hbar, eps0, c = const.e, const.hbar, const.epsilon_0, const.c
nm = 1e-9
plasma_eV, damping_eV, kinetic_eV = 10.0, 0.3, 20e3
a, b = 5 * nm, 7 * nm
lorentz = 1 + kinetic_eV * e / (const.m_e * c**2)
v = c * sqrt(1 - 1 / lorentz**2)
LMAX = 40


def weight(l, xa, xb):
    return sum((1 if m == 0 else 2) / (factorial(l - m) * factorial(l + m))
               * xa**(2 * l) * kv(m, xb)**2 for m in range(l + 1))


def response(l, eps):
    return l * (eps - 1) / (l * eps + l + 1)


def drude(energy, damping):
    return 1 - plasma_eV**2 / (energy * (energy + 1j * damping))


def wavenumber(energy):
    return energy * e / (hbar * v)


def loss_per_eV(energy, eps, impact, orders):
    q = wavenumber(energy)
    total = sum(weight(l, q * a, q * impact) * response(l, eps).imag
                for l in orders)
    return e**3 * a / (pi**2 * eps0 * hbar**2 * v**2) * total


def mode_eV(l):
    return plasma_eV * sqrt(l / (2 * l + 1))


def strength(l, impact):
    q = wavenumber(mode_eV(l))
    return (e**2 * a * q / (2 * pi * eps0 * hbar * v)
            * weight(l, q * a, q * impact))


# Time Fourier integral of the multipole fields, by oscillatory quadrature
q_test, worst_integral = 0.8, 0.0
for l in range(1, 5):
    for m in range(l + 1):
        def field(z, l=l, m=m):
            r = sqrt(1 + z * z)
            return (-1)**m * lpmv(m, l, z / r) / r**(l + 1)
        odd = (l - m) % 2
        half = quad(field, 0, np.inf, weight='sin' if odd else 'cos',
                    wvar=q_test, epsabs=1e-9, limlst=200)[0]
        numeric = 2 * half * (1j if odd else 1)
        formula = 2 * 1j**(l - m) * q_test**l * kv(m, q_test) / factorial(l - m)
        worst_integral = max(worst_integral, abs(numeric - formula))
assert worst_integral < 1e-6

# Surface-charge integral equation on a point grid (lengths in units of a).
# The singular self term is fixed by the uniform charge, whose mean normal
# field is half its surface charge over eps0.
N = 1600
index = np.arange(N) + 0.5
cos_t = 1 - 2 * index / N
sin_t = np.sqrt(1 - cos_t**2)
azimuth = pi * (1 + sqrt(5)) * index
points = np.stack([sin_t * np.cos(azimuth), sin_t * np.sin(azimuth), cos_t], 1)
area = 4 * pi / N
dots = points @ points.T
distance = np.sqrt(np.maximum(2 - 2 * dots, 0))
np.fill_diagonal(distance, 1.0)
kernel = area * (1 - dots) / (4 * pi * distance**3)
np.fill_diagonal(kernel, 0.0)
kernel[np.diag_indices(N)] = 0.5 - kernel.sum(axis=1)
kernel = (kernel + kernel.T) / 2
eigenvalues = np.linalg.eigvalsh(kernel)[::-1]
grid_modes = []
start = 1
for l in (1, 2, 3):
    mean = eigenvalues[start:start + 2 * l + 1].mean()
    start += 2 * l + 1
    grid_modes.append(plasma_eV * sqrt((1 - 2 * mean) / 2))
    assert abs(grid_modes[-1] / mode_eV(l) - 1) < 5e-3  # grid error

# Absolute loss from the same grid, with the electron's K_0 potential only
test_eV, test_eps = 6.0, -2.2 + 1.0j
qa = wavenumber(test_eV) * a
dx, dy = points[:, 0] - b / a, points[:, 1]
rho = np.hypot(dx, dy)
phase = np.exp(1j * qa * points[:, 2])
potential = kv(0, qa * rho) * phase
radial = -qa * kv(1, qa * rho) * phase / rho
normal_gradient = (points[:, 0] * dx + points[:, 1] * dy) * radial \
    + points[:, 2] * 1j * qa * potential
system = (test_eps + 1) / (2 * (test_eps - 1)) * np.eye(N) - kernel
charge = np.linalg.solve(system, normal_gradient)
grid_loss = (e**3 * a / (4 * pi**3 * eps0 * hbar**2 * v**2)
             * (area * np.vdot(potential, charge)).imag)
series_loss = loss_per_eV(test_eV, test_eps, b, range(1, LMAX + 1))
dipole_loss = loss_per_eV(test_eV, test_eps, b, [1])
assert abs(grid_loss / series_loss - 1) < 0.01  # grid error
assert abs(dipole_loss / series_loss - 1) > 0.03  # higher l are really tested

# Dipole mode followed in time: energy left in the undamped oscillator
q1 = wavenumber(mode_eV(1))
x1 = q1 * b


def motion(t, y):
    r3 = (x1**2 + t**2)**1.5
    return [y[2], y[3], -y[0] + x1 / r3, -y[1] + t / r3]


final = solve_ivp(motion, (-300, 300), [0, 0, 0, 0], method='DOP853',
                  rtol=1e-9, atol=1e-11, max_step=0.5).y[:, -1]
time_energy = e**2 * a**3 * q1**4 * np.sum(final**2) / (8 * pi * eps0) / e
formula_energy = mode_eV(1) * strength(1, b)
assert abs(time_energy / formula_energy - 1) < 1e-3  # finite time window

# Line strengths: integral over a spectrum of very small damping
narrow = 0.002
integrated = []
for l in (1, 2, 3):
    centre = mode_eV(l)
    edges = [0.01, centre - 1, centre - 50 * narrow, centre - 3 * narrow,
             centre, centre + 3 * narrow, centre + 50 * narrow, centre + 1, 40]
    area_l = sum(quad(lambda x: loss_per_eV(x, drude(x, narrow), b, [l]),
                      lo, hi, limit=200)[0]
                 for lo, hi in zip(edges[:-1], edges[1:]))
    integrated.append(area_l)
    assert abs(area_l / strength(l, b) - 1) < 5e-3  # damping is finite


# Decay with impact parameter, from finite differences
def decay_length(l, impact):
    h = 1e-4 * impact
    slope = (np.log(strength(l, impact + h))
             - np.log(strength(l, impact - h))) / (2 * h)
    return -1 / slope


impacts = [7 * nm, 10 * nm, 20 * nm, 40 * nm]
for l in (1, 2, 3):
    for impact in impacts:
        assert decay_length(l, impact) < 1 / (2 * wavenumber(mode_eV(l)))
far = 30 / q1
far_ratio = decay_length(1, far) * (2 * q1 + 1 / far)
assert abs(far_ratio - 1) < 2e-3
powers = []
for l in (1, 2, 3):
    lo, hi = weight(l, 0.005, 0.0099), weight(l, 0.005, 0.0101)
    powers.append(np.log(hi / lo) / np.log(0.0101 / 0.0099))
    assert abs(powers[-1] + 2 * l) < 5e-3

# Convergence of the multipole sum at large l
l_big = 60
asymptote = sqrt(pi) / 2 * l_big**-1.5 * (0.5 / 0.7)**(2 * l_big)
large_l_ratio = weight(l_big, 0.5, 0.7) / asymptote
assert abs(large_l_ratio - 1) < 0.01

# No bulk-plasmon peak for an outside path
orders = range(1, LMAX + 1)
around = [loss_per_eV(x, drude(x, damping_eV), b, orders)
          for x in (9.5, 10.0, 10.5)]
assert around[0] > around[1] > around[2]

strengths = [strength(l, b) for l in orders]
print(f"plasma energy {plasma_eV:.1f} eV, damping {damping_eV:.1f} eV")
print(f"radius a {a/nm:.1f} nm, impact parameter b {b/nm:.1f} nm")
print(f"kinetic energy {kinetic_eV/1e3:.1f} keV")
print(f"speed v {v:.4e} m/s, v/c {v/c:.4f}, (v/c)^2 {(v/c)**2:.4f}")
print(f"omega_1 a/c {q1*a*v/c:.4f}")
print(f"omega_1 a/v {q1*a:.4f}, omega_1 b/v {x1:.4f}")
print(f"K_0 {kv(0, x1):.4f}, K_1 {kv(1, x1):.4f} at omega_1 b/v")
print(f"W_1 {weight(1, q1*a, x1):.4f}")
print(f"prefactor of W_1 {strength(1, b)/weight(1, q1*a, x1):.5f}")
print(f"v/omega_1 {1/q1/nm:.3f} nm, v/(2 omega_1) {0.5/q1/nm:.3f} nm")
for l in range(1, 6):
    print(f"l={l}: energy {mode_eV(l):.4f} eV, P_l {strengths[l-1]:.4e}")
print(f"flat-surface limit energy {plasma_eV/sqrt(2):.4f} eV")
print(f"sum of P_l to l={LMAX}: {sum(strengths):.4e}")
mean_loss = sum(mode_eV(l) * strengths[l - 1] for l in orders)
print(f"mean energy loss {mean_loss:.4e} eV")
for x in (mode_eV(1), mode_eV(2), plasma_eV / sqrt(2), plasma_eV):
    value = loss_per_eV(x, drude(x, damping_eV), b, orders)
    print(f"spectrum at {x:.3f} eV: {value:.4e} per eV")
for impact in impacts:
    print(f"b={impact/nm:.0f} nm: P_1 {strength(1, impact):.3e}, "
          f"P_2 {strength(2, impact):.3e}, "
          f"decay length of P_1 {decay_length(1, impact)/nm:.3f} nm")
print(f"test: largest Fourier-integral error {worst_integral:.1e}")
for l in (1, 2, 3):
    print(f"test: grid mode l={l} {grid_modes[l-1]:.4f} eV")
print(f"test permittivity {test_eps.real:.1f} + {test_eps.imag:.1f}i "
      f"at {test_eV:.1f} eV")
print(f"test: grid loss {grid_loss:.5e} per eV")
print(f"test: series loss {series_loss:.5e} per eV")
print(f"test: l=1 part of series {dipole_loss:.5e} per eV")
print(f"test: dipole energy in time {time_energy:.5e} eV")
print(f"test: hbar omega_1 P_1 {formula_energy:.5e} eV")
for l in (1, 2, 3):
    print(f"test: integrated/P_l, l={l}: {integrated[l-1]/strengths[l-1]:.5f}")
    print(f"test: small-b power of W_l, l={l}: {powers[l-1]:.4f}")
print(f"test: far decay length times (2q+1/b) {far_ratio:.5f}")
print(f"test: W_60 over its large-l form {large_l_ratio:.5f}")
print("checks complete")
```

It prints:

```
plasma energy 10.0 eV, damping 0.3 eV
radius a 5.0 nm, impact parameter b 7.0 nm
kinetic energy 20.0 keV
speed v 8.1503e+07 m/s, v/c 0.2719, (v/c)^2 0.0739
omega_1 a/c 0.1463
omega_1 a/v 0.5381, omega_1 b/v 0.7533
K_0 0.6074, K_1 0.9433 at omega_1 b/v
W_1 0.3645
prefactor of W_1 0.02889
v/omega_1 9.292 nm, v/(2 omega_1) 4.646 nm
l=1: energy 5.7735 eV, P_l 1.0529e-02
l=2: energy 6.3246 eV, P_l 3.1890e-03
l=3: energy 6.5465 eV, P_l 8.5884e-04
l=4: energy 6.6667 eV, P_l 2.7105e-04
l=5: energy 6.7420 eV, P_l 9.7247e-05
flat-surface limit energy 7.0711 eV
sum of P_l to l=40: 1.5009e-02
mean energy loss 8.9481e-02 eV
spectrum at 5.774 eV: 2.2898e-02 per eV
spectrum at 6.325 eV: 8.8840e-03 per eV
spectrum at 7.071 eV: 7.8093e-04 per eV
spectrum at 10.000 eV: 2.8679e-05 per eV
b=7 nm: P_1 1.053e-02, P_2 3.189e-03, decay length of P_1 2.513 nm
b=10 nm: P_1 3.544e-03, P_2 7.379e-04, decay length of P_1 2.976 nm
b=20 nm: P_1 1.848e-04, P_2 2.218e-05, decay length of P_1 3.692 nm
b=40 nm: P_1 1.179e-06, P_2 8.103e-08, decay length of P_1 4.138 nm
test: largest Fourier-integral error 9.8e-12
test: grid mode l=1 5.7735 eV
test: grid mode l=2 6.3245 eV
test: grid mode l=3 6.5464 eV
test permittivity -2.2 + 1.0i at 6.0 eV
test: grid loss 3.93970e-03 per eV
test: series loss 3.93949e-03 per eV
test: l=1 part of series 3.24628e-03 per eV
test: dipole energy in time 6.07918e-02 eV
test: hbar omega_1 P_1 6.07918e-02 eV
test: integrated/P_l, l=1: 0.99985
test: small-b power of W_l, l=1: -1.9974
test: integrated/P_l, l=2: 0.99986
test: small-b power of W_l, l=2: -3.9999
test: integrated/P_l, l=3: 0.99990
test: small-b power of W_l, l=3: -6.0000
test: far decay length times (2q+1/b) 0.99986
test: W_60 over its large-l form 1.00216
checks complete
```
